# How long can the scale length of a gated wire be?

**Student:** I have an elliptical silicon nanowire, 6 nm by 10 nm, with a gate all around it. I want its scale length, and I was told that I can guess the mode shape. Why should a guess tell me anything reliable?

**Lecturer:** Because the error of a guess has a known sign. First the premises. Let $z$ run along the channel and let the permittivity $\varepsilon(x,y)$ be independent of $z$. Leave out mobile charge, and let the fixed charge be independent of $z$ too. Subtract from the potential the solution of an infinitely long channel with the same gate voltage and fixed charge. The difference $\psi$ obeys

$$\nabla\cdot(\varepsilon\nabla\psi)=0,\qquad \psi=0\ \text{on the gate}.$$

Put $\psi=u(x,y)\,e^{-kz}$ for a disturbance that decays away from the source. Then, with derivatives in the cross-section alone,

$$-\nabla\cdot(\varepsilon\nabla u)=k^2\varepsilon u .$$

The solutions $u_n$ have $k_1\le k_2\le\dots$, and $k_1$ belongs to the slowest decay. I define the scale length as $\Lambda=\pi/k_1$, so the slowest mode falls as $e^{-\pi z/\Lambda}$.

**Student:** So the decay length is $\Lambda/\pi$, not $\Lambda$?

**Lecturer:** In this convention, yes. Now multiply the mode equation by $u$ and integrate over the cross-section. The boundary term of the integration by parts contains $u\,\varepsilon\,\partial_n u$. It vanishes on the gate because $u=0$ there, and on any ungated edge if we require zero normal displacement there. What remains is

$$k^2=\frac{\int\varepsilon|\nabla u|^2\,dA}{\int\varepsilon u^2\,dA}.$$

**Student:** That holds for a true mode. My guess $v$ is not one. Couldn't its quotient come out too low as easily as too high?

**Lecturer:** Expand it. Normalise the modes by $\int\varepsilon u_mu_n\,dA=\delta_{mn}$. The same integration by parts gives $\int\varepsilon\nabla u_m\cdot\nabla u_n\,dA=k_n^2\delta_{mn}$. For a continuous $v=\sum_n c_nu_n$ that vanishes on the gate and has finite integrals, the quotient $Q[v]$ satisfies

$$Q[v]-k_1^2=\frac{\sum_n(k_n^2-k_1^2)\,c_n^2}{\sum_n c_n^2}\ \ge 0 .$$

Every term is non-negative. Hence $k_1^2$ is the minimum of $Q$, reached at $v=u_1$, and $\pi/\sqrt{Q[v]}\le\Lambda$. A trial function can underestimate $\Lambda$ but cannot overestimate it.

## One function

**Student:** Then show me on my ellipse. What do I take for the permittivity of silicon?

**Lecturer:** Nothing. Take as the model a wire of uniform permittivity with the gate directly on its surface, so that the insulator has zero thickness. Then $\varepsilon$ cancels from the quotient. The semi-axes are $a$ = 3.00 nm and $b$ = 5.00 nm. Scale the coordinates, $X=x/a$ and $Y=y/b$, so that the ellipse becomes the unit disc. The simplest polynomial that is positive inside and zero on the gate is

$$w=1-X^2-Y^2 .$$

**Student:** But the scaling spoils the gradient. The two directions no longer count equally.

**Lecturer:** They count with weights $1/a^2$ and $1/b^2$. For any function of $w$ alone, symmetry of the disc gives $\int v_X^2=\int v_Y^2=\frac12\int(v_X^2+v_Y^2)$. Therefore

$$Q[v]=\frac{\mu}{2}\left(\frac1{a^2}+\frac1{b^2}\right),\qquad \mu=\frac{\int (v_X^2+v_Y^2)\,dX\,dY}{\int v^2\,dX\,dY}.$$

For $v=w$ the numerator is $2\pi$ and the denominator is $\pi/3$, so $\mu=6$ and

$$\Lambda_{\rm I}=\frac{\pi ab}{\sqrt{3(a^2+b^2)}} .$$

For your wire this is 4.666 nm. The true $\Lambda$ of the model is at least that long.

## Two functions, solved in closed form

**Student:** With one function nothing is being minimised. Where is the variational principle?

**Lecturer:** Add a second function, $w^2$, and let the mixture $v=w+c\,w^2$ adjust itself. The integrals over the unit disc form two matrices in the basis $(w,w^2)$:

$$K=\pi\begin{pmatrix}2&4/3\\4/3&4/3\end{pmatrix},\qquad S=\pi\begin{pmatrix}1/3&1/4\\1/4&1/5\end{pmatrix}.$$

Now $\mu$ is the ratio of the two quadratic forms. Its stationary values satisfy $\det(K-\mu S)=0$. With $\mu=8\nu$ this becomes

$$3\nu^2-16\nu+10=0,\qquad \nu=\frac{8-\sqrt{34}}{3},$$

where I have taken the lower root, which is the minimum. The first row of $(K-\mu S)(1,c)^T=0$ gives the mixture,

$$c=\frac{3-4\nu}{3\nu-2}.$$

Numerically, $\mu$ = 5.7841 and $c$ = 0.638. The scale length in this two-function model is

$$\Lambda_{\rm II}=\frac{\pi ab}{\sqrt{4\nu(a^2+b^2)}},$$

or 4.752 nm for your wire. It is longer than $\Lambda_{\rm I}$. A minimum over a larger set cannot be higher, so adding functions can move the estimate of $\Lambda$ up but not down.

**Student:** And how does that tell me which shape is worst?

**Lecturer:** Keep the area $A=\pi ab$ fixed and rewrite the formula:

$$\Lambda_{\rm II}=\sqrt{\frac{\pi A}{8\nu}}\;\sqrt{\frac{2ab}{a^2+b^2}} .$$

Since $a^2+b^2-2ab=(a-b)^2\ge0$, the second root is at most 1, and it equals 1 for $a=b$. Among ellipses of equal area, the circle has the longest $\Lambda_{\rm II}$. That is an isoperimetric inequality, proved within the model:

$$\Lambda_{\rm II}\le\sqrt{\frac{\pi}{8\nu}}\,\sqrt A .$$

The coefficient is 0.73698.

**Student:** I object. You have put an upper bound on an underestimate. The true $\Lambda$ could still lie above it.

**Lecturer:** The objection is right. The model's inequality bounds $\Lambda_{\rm II}$, and the variational principle says $\Lambda_{\rm II}\le\Lambda$. These two together give no ceiling for $\Lambda$. The ceiling needs a separate theorem.

## The general bound

**Lecturer:** The Faber–Krahn theorem supplies it. Among plane domains of given area, with uniform permittivity and $u=0$ on the whole boundary, the disc has the lowest $k_1$. For a disc of radius $\rho$ the lowest mode is $J_0(k_1r)$, with $k_1\rho=j$, where $j$ = 2.4048 is the first zero of the Bessel function $J_0$. With $A=\pi\rho^2$,

$$k_1^2\ge\frac{\pi j^2}{A}\quad\Longrightarrow\quad \Lambda\le\frac{\sqrt\pi}{j}\sqrt A .$$

The coefficient is 0.73704. The two-function model has $8\nu$ in place of $j^2$, and its coefficient is lower by 0.0081 percent.

**Student:** So for my wire?

**Lecturer:** The area is 47.1 nm², and the theorem gives $\Lambda\le$ 5.060 nm. Together with the two-function result,

$$\frac{\pi ab}{\sqrt{4\nu(a^2+b^2)}}\le\Lambda\le\frac{\pi\sqrt{ab}}{j}.$$

The true value for the model wire lies between 4.752 nm and 5.060 nm.

**Student:** I still don't accept that the circle is the worst shape. Put a round wire next to a square one of the same width. Doesn't the round one have the shorter scale length?

**Lecturer:** It does, and there is no contradiction, because you changed what is held fixed. For a square of side $d$ gated on all sides, the lowest mode is a product of two half sine waves, so $k_1^2=2\pi^2/d^2$ and $\Lambda=d/\sqrt2$. For a circle of diameter $d$, $\Lambda=\pi d/(2j)$. Compare both ways:

| Held fixed | Circle | Square |
|---|---:|---:|
| width $d$: $\Lambda/d$ | 0.6532 | 0.7071 |
| area $A$: $\Lambda/\sqrt A$ | 0.7370 | 0.7071 |

At equal width the circle fits inside the square and has less area. At equal area it has the longer $\Lambda$.

## Larger cross-section, longer scale length

**Student:** Is "fits inside" an argument or a coincidence?

**Lecturer:** It is an argument. Suppose a cross-section gated on its whole boundary lies inside a larger one. Take the lowest mode of the smaller domain and set it to zero in the added region. The result is continuous, vanishes on the outer gate, and is therefore an allowed trial function for the larger domain. Its quotient is still the $k_1^2$ of the smaller one. The minimum for the larger domain cannot exceed that, so $\Lambda$ cannot decrease when the domain grows.

The two-function formula shows the same behaviour. Written as

$$\Lambda_{\rm II}=\frac{\pi}{\sqrt{4\nu\,(1/a^2+1/b^2)}},$$

it increases with $a$ and with $b$.

**Student:** Then I can box my ellipse into a rectangle of 6 nm by 10 nm and get a ceiling without any theorem of Faber and Krahn.

**Lecturer:** You can. For sides $d_1$ and $d_2$, the product of half sine waves gives $k_1^2=\pi^2(1/d_1^2+1/d_2^2)$, hence

$$\Lambda\le\frac{d_1d_2}{\sqrt{d_1^2+d_2^2}} .$$

That is 5.145 nm. It is a valid ceiling, but higher than the 5.060 nm from the area.

**Student:** My wire will have an insulator between the silicon and the gate. Does that ruin everything?

**Lecturer:** One half survives. Move the gate outward and fill the gap with an insulator of any permittivity. The mode of the bare wire, set to zero in the insulator, is still an allowed trial function. Where it is zero, the permittivity does not enter the integrals. So the insulated wire has a $\Lambda$ at least as long as the bare one, and the lower limit of 4.752 nm still holds. The upper limit was derived for the area of the bare wire, so it does not carry over. If the insulator also has another permittivity, the premise of uniformity is gone as well.

**Student:** What if the gate leaves some sides open?

**Lecturer:** The minimum principle still holds, with zero normal displacement on the open sides. The area bound does not. Take a square of side $d$ with gates on top and bottom alone. The lowest mode is $\sin(\pi y/d)$, constant across the width, with $k_1=\pi/d$. Then $\Lambda=d=\sqrt A$, which exceeds the Faber–Krahn value. The condition $u=0$ on the whole boundary is needed.

## A third function, to test the model

**Student:** One more complaint. Your two functions are constant on concentric ellipses. Why should the true mode respect that?

**Lecturer:** It need not, so give it the freedom. Use the basis $(w,\;wX^2,\;wY^2)$. This contains the old model, since $w^2=w-wX^2-wY^2$. Let $t=b/a$. After removing the common factor $\pi/48$, the matrices are $tK_X+K_Y/t$ and $S$, with

$$K_X=\begin{pmatrix}48&8&8\\8&11&1\\8&1&3\end{pmatrix},\quad
K_Y=\begin{pmatrix}48&8&8\\8&3&1\\8&1&11\end{pmatrix},$$

$$S=\begin{pmatrix}16&2&2\\2&3/5&1/5\\2&1/5&3/5\end{pmatrix}.$$

The lowest root $\kappa$ of $\det(tK_X+K_Y/t-\kappa S)=0$ approximates $k_1^2ab$ from above, and $\Lambda_{\rm III}=\pi\sqrt{ab/\kappa}$.

**Student:** And if the principle is right, the new number must not be shorter.

**Lecturer:** It is 4.769 nm, against 4.752 nm before. For a circle, $t=1$, the extra freedom gains nothing: the lowest root is again $8\nu$. For your ellipse it gains 0.35 percent. Here is the whole ladder for the model wire:

| Statement | Length (nm) |
|---|---:|
| one function, $\Lambda\ge\Lambda_{\rm I}$ | 4.666 |
| two functions, $\Lambda\ge\Lambda_{\rm II}$ | 4.752 |
| three functions, $\Lambda\ge\Lambda_{\rm III}$ | 4.769 |
| area bound, $\Lambda\le\sqrt{\pi A}/j$ | 5.060 |
| enclosing rectangle, upper bound | 5.145 |

**Student:** If I design with the three-function number, am I on the safe side?

**Lecturer:** No. A $\Lambda$ that is too short makes the disturbance from the source die out too fast. At a distance of 10 nm from the source, the factor $e^{-\pi z/\Lambda}$ is 0.00138 with $\Lambda_{\rm III}$ and 0.00201 with the area bound. The true factor of the slowest mode in the model lies between the two.

**Student:** So a guess limits how good the gate control can be, and the area limits how bad it can be.

**Lecturer:** Yes, if "good" means a short $\Lambda$. The first limit follows from the minimum principle. The second requires uniform permittivity and a gate on the whole boundary, and the circle attains it.